Transport-to-quantum lifetime ratio for remote impurities in a fourfold-degenerate channel

**Question**

I have a two-dimensional channel with carrier density n = 10¹² cm⁻², fourfold degeneracy (two spins, two valleys) and charged impurities in a plane 10 nm away. I am asked to estimate the ratio of the transport lifetime to the quantum lifetime "in the remote-impurity limit", and the answer should be near 12.6.

I know that the transport rate carries an extra factor 1 − cos θ, and that remote charges scatter through small angles. I cannot turn this into a number. My one attempt, (2k_F d)² with k_F = √(2πn), gives about 25, and I guessed that formula on dimensional grounds. Where does the ratio come from, what have I done wrong, and can I trust a limit when k_F d is less than 2? The device I have in mind is graphene on SiO₂, with the charges inside the oxide.

**Answer**

Your guessed formula is the right limit, but your k_F belongs to a twofold-degenerate channel. The limit does give 12.6. At 10 nm it is a leading-order estimate, and for graphene on SiO₂ with all the charges at that distance a fuller calculation gives about 18.

**The Fermi wavenumber**

Each spin-valley flavour has one state per area (2π)² of k-space, per unit area of sample. Filling a disc of radius k_F in g flavours gives

n = g πk_F²/(2π)² = g k_F²/(4π), so k_F = √(4πn/g).

With g = 4 and n = 0.01 nm⁻²,

k_F = √(π × 0.01 nm⁻²) = 0.1772 nm⁻¹.

Your √(2πn) is the g = 2 result. It doubles k_F², and hence the ratio.

**The potential of one remote charge**

Put the channel at z = 0, air above it, oxide of relative permittivity κ below it, and a charge of magnitude e at z = −d. Let U(q) be the carrier's potential energy in the channel at in-plane wavenumber q. Its sign is irrelevant, because the rates contain U².

The channel screens: a static potential energy U changes the carrier density by −DU, where D is the density of states at the Fermi level. Poisson's equation then reads

−d/dz(ε dU/dz) + εq²U = e²δ(z + d) − e²D U δ(z).

In the air U = U₀e^(−qz). Between charge and channel write U = U₀(cosh qz + β sinh qz). Below the charge U grows as e^(qz) towards it. Integrating the equation across z = 0 gives

ε₀qU₀ + ε₀κqβU₀ = −e²DU₀, so −κβ = 1 + e²D/(ε₀q).

Integrating across z = −d, with U continuous there, gives

ε₀κqU₀(1 − β)e^(qd) = e².

Eliminating β,

U(q) = U₀ = e² e^(−qd) / [ε₀(1 + κ)(q + q_s)], q_s = e²D/[ε₀(1 + κ)].

The factor e^(−qd) matters most here: distance smooths the potential and removes large wavenumbers.

**The two rates**

Take elastic scattering at zero temperature, weak enough for the golden rule, from charges at random, uncorrelated positions. Their interference terms then average out and the rates are proportional to the impurity density n_imp.

A scattering angle θ transfers q = 2k_F sin(θ/2). A smooth potential preserves spin and valley, so the final states are those of one flavour. In graphene E = ħvk and D = g k_F/(2πħv), so one flavour has density k_F/(2πħv). The graphene spinor (1, e^(iφ))/√2 adds the overlap

F = |(1 + e^(iθ))/2|² = cos²(θ/2).

The quantum lifetime τ_q is the inverse of the total rate of leaving a momentum state:

1/τ_q = (2π/ħ) n_imp [k_F/(2πħv)] (1/π)∫₀^π U²F dθ
= [n_imp k_F/(πħ²v)] ∫₀^π U²F dθ.

For the transport lifetime, let W(θ) be the rate per unit angle. A field drives a distortion A cos φ of the Fermi circle, and collisions remove it at the rate

∫W(θ)[A cos φ − A cos(φ + θ)] dθ = A cos φ ∫W(θ)(1 − cos θ) dθ.

The term in sin φ sin θ has dropped out because W is even in θ. Therefore

1/τ_t = [n_imp k_F/(πħ²v)] ∫₀^π U²F(1 − cos θ) dθ.

**The remote limit**

Assume k_F d ≫ 1 and q_s d ≫ 1. The exponential confines θ to small values, so q ≈ k_Fθ and F ≈ 1. The wavenumbers that matter are of order 1/d, so q + q_s ≈ q_s is constant. With a = 2k_F d,

U² ∝ e^(−2k_F dθ) = e^(−aθ), 1 − cos θ ≈ θ²/2.

The upper limit can be moved to infinity at exponentially small cost, and

∫₀^∞ e^(−aθ) dθ = 1/a,
∫₀^∞ (θ²/2)e^(−aθ) dθ = (1/2)(2/a³) = 1/a³.

All prefactors cancel in the ratio:

τ_t/τ_q → a² = (2k_F d)² = 16πnd²/g.

For your numbers,

a = 2 × 0.1772 nm⁻¹ × 10 nm = 3.54, a² = 4π × 0.01 × 100 = 4π = 12.57.

The typical scattering angle is 1/a = 0.28 rad, and a current needs of order a² such deflections to decay. Velocity, permittivity and impurity density have dropped out. A parabolic band has the same limit, since its different density of states is a common prefactor.

Strong screening is a real condition. Without screening U ∝ e^(−qd)/q, and the integral for 1/τ_q contains ∫dθ/θ², which diverges at small angles, while the transport integral stays finite. The golden-rule ratio then has no finite value.

**The same limit in real space**

Since e²/[ε₀(1 + κ)q_s] = 1/D, the strongly screened potential is e^(−qd)/D. A fast carrier passing at impact parameter b acquires a phase of magnitude

χ(b) = (1/ħv)∫U dx = (1/ħvD)∫(dq_y/2π) e^(−|q_y|d + iq_y b)
= (1/πħvD) d/(b² + d²).

Integration over the path x has selected q_x = 0. The wave added to the incident one is e^(iχ) − 1. For small χ its intensity is χ², so 1/τ_q ∝ ∫χ² db. Its transverse wavenumbers are measured by the slope χ′, and 1 − cos θ ≈ (transverse wavenumber)²/(2k_F²), so 1/τ_t ∝ ∫χ′² db/(2k_F²) with the same prefactor. The integrals are

∫d²/(b² + d²)² db = π/(2d),
∫4b²d²/(b² + d²)⁴ db = π/(4d³).

Hence

τ_t/τ_q = 2k_F² [π/(2d)]/[π/(4d³)] = 4k_F²d².

The distance d is the width of the potential felt by the channel, and k_F d compares that width with the electron wavelength.

**How far is 10 nm from the limit?**

Set s = sin(θ/2), so that dθ = 2ds/√(1 − s²), 1 − cos θ = 2s² and 2qd = zs with z = 4k_F d = 2a. The angular factors combine to √(1 − s²) ≈ 1 − s²/2 in graphene, and to 1/√(1 − s²) ≈ 1 + s²/2 in a parabolic band with no spinor overlap. Write both as 1 − σs²/2, with σ = +1 for graphene and σ = −1 for the parabolic band.

The screening factor is (1 + q/q_s)⁻² ≈ 1 − 2cs + 3c²s², with c = 2k_F/q_s. Define x = c/z = 1/(2q_s d). Using ∫₀^∞ s^m e^(−zs) ds = m!/z^(m+1), and dropping a common factor 2, the two integrals become

quantum: (1/z)[1 − 2x + 6x² − σ/z²],
transport: (4/z³)[1 − 6x + 36x² − 6σ/z²].

To second order in 1/d, the inverse of the second bracket is 1 + 6x + 6σ/z², because the terms −36x² and (6x)² cancel. Multiplying out,

τ_t/τ_q ≈ (z²/4)[1 + 4x − 6x² + 5σ/z²]
= a²[1 + 2/(q_s d) − 3/(2q_s²d²)] + 5σ/4.

For graphene on SiO₂ I take the rough values v = 10⁶ m/s and κ = 3.9. They give D = 0.171 eV⁻¹nm⁻², q_s = 0.633 nm⁻¹ and q_s d = 6.33, so

τ_t/τ_q ≈ 12.57 × (1 + 0.316 − 0.037) + 1.25 = 17.3.

Integrating over all angles without expanding, and switching on one effect at a time, gives:

- leading limit: 12.6
- all angles, strong screening, no spinor overlap: 11.0
- the same with the graphene overlap: 14.4
- the same with finite screening: 17.9

The overlap suppresses large angles, which weigh more in the transport rate than in the quantum rate, so it lengthens τ_t by a larger factor than τ_q. Finite screening acts in the same direction, because 1/(q + q_s) falls as q grows. The full ratio is 1.43 times the limiting one. The limit itself is sound: at d = 2000 nm, with density and permittivity unchanged, the full ratio exceeds (2k_F d)² by 0.16%, which is the predicted 2/(q_s d).

**Why D may be used at all these angles**

The calculation above uses the long-wavelength screening strength D up to q = 2k_F. In graphene this is justified within linear response for non-interacting electrons at zero temperature (the random-phase approximation). Set ħv = 1, let p = |**k** + **q**|, and let c′ be the cosine of the angle between **k** and **k** + **q**. The static polarizability Π, defined by δn = −ΠU, has two parts.

In neutral graphene the lower band is full and the upper one empty. The two orders of the interband transition contribute equally, each with overlap (1 − c′)/2:

Π_neutral = g∫d²k/(4π²) (1 − c′)/(k + p).

Use elliptic coordinates k + p = q cosh μ and k − p = q cos ν, for which d²k = kp dμ dν. The cosine rule q² = k² + p² − 2kpc′ gives 1 − c′ = q² sin²ν/(2kp). Then

Π_neutral = (gq/8π²) ∫₀^(2π) sin²ν dν ∫₀^∞ dμ/cosh μ = (gq/8π²)(π)(π/2) = gq/16.

Electrons added to the upper band up to k_F contribute, with principal values understood,

δΠ = 2g∫_(k<k_F) d²k/(4π²) × ½[(1 + c′)/(p − k) − (1 − c′)/(p + k)].

The factor 2 arises because an added electron can be the initial or the final state. The second term removes interband transitions that are now blocked. Over a common denominator, with c′p = k + q cos φ and p² − k² = q² + 2kq cos φ, the half-bracket becomes

(k + c′p)/(p² − k²) = (1/q)(2k + q cos φ)/(q + 2k cos φ)
= (1/q)[q/(2k) − (q² − 4k²)/(2k) × 1/(q + 2k cos φ)].

The principal-value integral of 1/(q + 2k cos φ) over the circle is 2π/√(q² − 4k²) for q > 2k. For q < 2k it is zero: with t = tan(φ/2) it becomes ∫2dt/(A − Bt²) with A and B positive, whose logarithmic antiderivative has equal values at t = ±∞. So for q ≤ 2k_F

δΠ = (g/2π²q)[πqk_F − π∫₀^(q/2) √(q² − 4k²) dk] = gk_F/(2π) − gq/16,

since the last integral is πq²/8. The sum Π_neutral + δΠ is gk_F/(2π), which is D in these units.

**Lifetimes and mobility**

With n_imp = 10¹² cm⁻² the rates give τ_q = 0.093 ps and τ_t = 1.68 ps. The Einstein relation with diffusion constant v²τ_t/2 gives σ = e²Dv²τ_t/2. Since n = DE_F/2 for a linear band, the mobility σ/(ne) is

μ = v²τ_t/(E_F/e) = (10⁶ m/s)² × 1.675 × 10⁻¹² s / 0.1167 V = 14.4 m²/Vs,

or 1.4 × 10⁵ cm²/Vs. The product of k_F and the mean free path vτ_t is about 300, so this model sample is far from strong localisation, and the Boltzmann description is reasonable. The largest phase from one charge is χ = 0.25. Since |e^(iχ) − 1|² = χ²(1 − χ²/12 + …), replacing it by χ² costs about 0.5% at most in this straight-path picture. The golden rule itself is good to a few percent here.

**What a real device changes**

That mobility is well above the rough 10⁴ cm²/Vs typical of graphene lying directly on SiO₂. One assumption that can fail is that all the charges are remote. Add 10¹¹ cm⁻² charges at 1 nm, a tenth of the remote number, and keep everything else fixed: the ratio falls from 17.9 to 8.1 and the mobility to 4.8 × 10⁴ cm²/Vs. In the same golden-rule estimate, half as many near charges, 5 × 10¹⁰ cm⁻², already double the transport rate. The golden rule is rougher for charges this close: these figures can be off by some tens of percent, in a direction that depends on the sign of the charge. The trend is robust, because near charges scatter through large angles and so damage τ_t far more than τ_q.

The random remote charges also produce a density variation of about 17% rms in linear response. It is the response −DU to the same potential that enters the rates. Its patches are a few times d across, comparable with the electron wavelength 2π/k_F = 35 nm. As long as a cyclotron orbit spans many such patches, this variation is already counted in τ_q and is not an extra effect. Density differences that extend over distances much longer than a cyclotron orbit, whatever their origin, are another matter. Such regions have magneto-oscillations of different period, which adds damping. A τ_q extracted from the damping without allowing for this comes out too short, and the apparent ratio too large.

The other effects estimated here are smaller at helium temperature. A metal back gate 300 nm away changes the ratio from 17.94 to 17.86. Trigonal warping spreads the energy around the Fermi circle by 1.3%. The oxide field belonging to this carrier density is 0.46 MV/cm, far below a rough breakdown field of 10 MV/cm.

Room temperature is different. There kT/E_F = 0.22, and with screening held fixed the ratio runs from 12 at E_F − kT to 26 at E_F + kT. Acoustic phonons, at a rough 0.1 Ω/K, would add 30 Ω to the 43 Ω caused by the remote charges. At 4 K the same linear estimate gives 0.4 Ω, which is an upper bound. The linear law holds only above the Bloch–Grüneisen temperature 2ħv_s k_F/k_B, about 50 K here for a rough sound velocity v_s of 2 × 10⁴ m/s, and below it the phonon resistance falls much faster. Surface optical phonons of the oxide, left out here, can add still more resistance at room temperature, but they freeze out on cooling.

So quote 4π ≈ 12.6 for the exercise and name the limit. For graphene with remote charges alone at 10 nm, use about 18 at low temperature. If you measure much less, charges close to the sheet are a natural suspect, though the ratio alone does not identify them. The numerical output below lists the values used here.

Calculated quantities

```
Carrier density: 1.00e+12 cm^-2; degeneracy: 4
Impurity distance: 10.0 nm; density: 1.00e+12 cm^-2
Velocity: 1.0e+06 m/s; oxide permittivity: 3.9
Fermi wavenumber: 0.1772 nm^-1
Fermi energy: 116.7 meV
Density of states: 0.1714 eV^-1 nm^-2
Screening wavenumber qs: 0.6331 nm^-1
kF d: 1.7725; a = 2 kF d: 3.5449; qs d: 6.331
Typical angle 1/a: 0.282 rad
Limiting ratio (2 kF d)^2: 12.566
Ratio, strong screening, all angles, no spinor: 11.010
Ratio, strong screening, all angles, spinor: 14.354
Ratio, finite screening and spinor (full model): 17.938
Next-order formula for the full model: 17.316
Full model / limiting ratio: 1.427
Real-space factor, ratio/(kF d)^2: 4.0016
At d = 2000 nm, full ratio/(2 kF d)^2: 1.00158
Quantum lifetime: 0.0934 ps
Transport lifetime: 1.675 ps
Mobility, remote charges only: 1.436e+05 cm2/Vs
Sheet resistance, remote charges only: 43.5 ohm
Level broadening hbar/(2 tau_q): 3.52 meV
kF times transport mean free path: 297
Ratio with back gate at 300 nm: 17.856
Near charges: 1.0e+11 cm^-2 at 1.0 nm
Ratio with near charges added: 8.06
Mobility with near charges added: 4.787e+04 cm2/Vs
Near density that doubles the transport rate: 5.00e+10 cm^-2
Density inhomogeneity, rms/mean: 0.174
Largest phase from one charge: 0.247 rad
Trigonal warping, spread/mean energy: 1.26 %
Oxide field for this density: 0.464 MV/cm
At 4 K: kT/EF = 0.0030; phonon resistance, linear estimate = 0.4 ohm
At 300 K: kT/EF = 0.2216; phonon resistance, linear estimate = 30.0 ohm
Full ratio at EF - kT and EF + kT, 300 K: 11.80, 25.76
```
